# Why Avrami's exponential must count phantom nuclei: a program that tests the result

```python
# Result under test: for continuous nucleation and equal isotropic growth in a film,
#   X = 1 - exp(-Xe),  Xe = pi*I*G^2*t^3/3 = u^3,  u = t/tc,
# where Xe counts ALL Poisson births, including phantoms in crystallized regions.
# Keeping the exponential but counting only real nuclei gives a fraction that is too low.
# I: births per area and time; G: radial growth speed; t: time; tc: characteristic time.
# Ea: extended area of real nuclei; Eb: same, with the naive fraction fed back.
# Units: micrometre (um), hour (h), kelvin (K), electronvolt (eV).
import numpy as np
from scipy import constants, integrate, optimize, special

I = 0.07            # 1/(um^2 h)
G = 0.18            # um/h
thickness = 0.1     # um
temperature = 873.0  # K
transient = 2.0     # h
energy_nucleation, energy_growth = 5.0, 3.0  # eV, rough
aspect_ratio = 3.0


def characteristic_time(rate, speed):
    return (3 / (np.pi * rate * speed**2)) ** (1 / 3)


def extended_real(u):
    def lower_gamma(a):
        return special.gamma(a) * special.gammainc(a, u**3)
    return u**2 * lower_gamma(1 / 3) - 2 * u * lower_gamma(2 / 3) + lower_gamma(1.0)


def log_slope(u):
    step = 1e-4
    up, down = extended_real(u * np.exp(step)), extended_real(u * np.exp(-step))
    return np.log(up / down) / (2 * step)


tc = characteristic_time(I, G)
levels = np.array([0.5, 0.9, 0.99])
u_levels = (-np.log(1 - levels)) ** (1 / 3)
t50, t90, t99 = u_levels * tc

# Extended area from its definition, and the real-nuclei integral by quadrature.
for t in (t50, t90, t99):
    direct = integrate.quad(lambda s: I * np.pi * G**2 * (t - s)**2, 0, t)[0]
    assert abs(direct - (t / tc)**3) < 1e-9
    real = integrate.quad(lambda s: I * np.exp(-(s / tc)**3)
                          * np.pi * G**2 * (t - s)**2, 0, t)[0]
    assert abs(real - extended_real(t / tc)) < 1e-8

# Early and late limits of the real-nuclei extended area.
early_ratio = (0.2**3 - extended_real(0.2)) / (0.2**6 / 20)
assert abs(early_ratio - 1) < 0.005
late = special.gamma(1 / 3) * 9 - 6 * special.gamma(2 / 3) + 1
late_quad = 3 * integrate.quad(lambda s: np.exp(-s**3) * (3 - s)**2, 0, 3)[0]
assert abs(late - late_quad) < 1e-6
assert abs(log_slope(0.05) - 3) < 0.01 and abs(log_slope(200.0) - 2) < 0.01

# Self-consistent naive variant: third-order equation against its integral form.
feedback = integrate.solve_ivp(
    lambda u, y: [y[1], y[2], 6 * np.exp(-y[0])], (0, 3), [0, 0, 0],
    method="DOP853", rtol=1e-11, atol=1e-13, max_step=0.02, dense_output=True)


def extended_feedback(u):
    return feedback.sol(u)[0]


u90 = u_levels[1]
volterra = 3 * integrate.quad(
    lambda s: np.exp(-extended_feedback(s)) * (u90 - s)**2, 0, u90)[0]
assert abs(volterra - extended_feedback(u90)) < 1e-6
for u in np.linspace(0.5, 3, 26):
    assert extended_real(u) < extended_feedback(u) < u**3

# Off-lattice simulation: a birth is real only if no real grain covers its site.
rng = np.random.default_rng(20)
box = 60.0
boxes = 16


def simulate_box(birth, times, probes=1500):
    n = len(birth)
    site = rng.random((n, 2)) * box
    is_real = np.zeros(n, bool)
    kept = np.empty((n, 3))
    m = 0
    for i in range(n):
        dx = np.abs(kept[:m, 0] - site[i, 0])
        dy = np.abs(kept[:m, 1] - site[i, 1])
        dx, dy = np.minimum(dx, box - dx), np.minimum(dy, box - dy)
        radius = G * (birth[i] - kept[:m, 2])
        if not np.any(dx**2 + dy**2 < radius**2):
            is_real[i] = True
            kept[m] = site[i, 0], site[i, 1], birth[i]
            m += 1
    point = rng.random((probes, 2)) * box
    dx = np.abs(point[:, :1] - site[:, 0])
    dy = np.abs(point[:, 1:] - site[:, 1])
    distance2 = np.minimum(dx, box - dx)**2 + np.minimum(dy, box - dy)**2
    result = []
    for t in times:
        inside = distance2 < (G * np.maximum(t - birth, 0))**2
        result.append((inside.sum(1), inside[:, is_real].sum(1)))
    return result, m / box**2


samples = {0: [[], []], 1: [[], []]}
real_density = []
for _ in range(boxes):
    birth = np.sort(rng.random(rng.poisson(I * t90 * box**2)) * t90)
    result, density = simulate_box(birth, (t50, t90))
    real_density.append(density)
    for k in (0, 1):
        samples[k][0].append(result[k][0])
        samples[k][1].append(result[k][1])
simulated = []
for k in (0, 1):
    all_count = np.concatenate(samples[k][0])
    real_count = np.concatenate(samples[k][1])
    # Phantoms never change which points are covered.
    assert np.array_equal(all_count > 0, real_count > 0)
    covered = np.mean(real_count > 0)
    assert abs(covered - levels[k]) < (0.02 if k == 0 else 0.01)
    assert abs(all_count.mean() - u_levels[k]**3) < 0.06
    assert abs(real_count.mean() - extended_real(u_levels[k])) < 0.06
    simulated.append((covered, all_count.mean(), real_count.mean(),
                      all_count.var() / all_count.mean(),
                      real_count.var() / real_count.mean()))
covered90, mean_all90, mean_real90, fano_all, fano_real = simulated[1]
naive_simulated = 1 - np.exp(-mean_real90)
assert covered90 - naive_simulated > 0.008
assert abs(fano_all - 1) < 0.08 and fano_real < 0.96
density_mc = np.mean(real_density)
density90 = I * integrate.quad(lambda s: np.exp(-(s / tc)**3), 0, t90)[0]
assert abs(density_mc / density90 - 1) < 0.03
final_density = I * tc * special.gamma(4 / 3)
final_quad = I * integrate.quad(lambda s: np.exp(-(s / tc)**3), 0, 5 * tc)[0]
assert abs(final_density - final_quad) < 1e-7

# All nuclei present at the start: real nuclei alone satisfy the exponential.
site_density = np.log(10) / (np.pi * (G * t90)**2)
saturated = []
for _ in range(boxes):
    n = rng.poisson(site_density * box**2)
    result, density = simulate_box(np.zeros(n), (t90,))
    assert abs(density * box**2 - n) < 1e-6
    saturated.append(np.mean(result[0][1] > 0))
saturated_fraction = np.mean(saturated)
assert abs(saturated_fraction - 0.9) < 0.02


# Lattice growth with true blocking: a grain advances only from its own pixels.
def blocked_growth(aspect, cells=400, width=40.0):
    pixel = width / cells
    n = rng.poisson(I * t90 * width**2)
    birth = np.sort(rng.random(n) * t90)
    row, col = rng.integers(0, cells, n), rng.integers(0, cells, n)
    angle = rng.random(n) * np.pi
    cosine, sine = np.cos(angle), np.sin(angle)

    def arrival(k, dy, dx):
        major = dx * cosine[k] + dy * sine[k]
        minor = dy * cosine[k] - dx * sine[k]
        return birth[k] + pixel * np.sqrt(major**2 / aspect + minor**2 * aspect) / G

    reach = G * t90 * np.sqrt(aspect) / pixel
    owner = np.full((cells, cells), -1)
    shifts = [(a, b) for a in (-1, 0, 1) for b in (-1, 0, 1) if (a, b) != (0, 0)]
    born = 0
    for t in np.linspace(0, t90, int(2 * reach) + 2)[1:]:
        while born < n and birth[born] <= t:
            if owner[row[born], col[born]] < 0:
                owner[row[born], col[born]] = born
            born += 1
        changed = True
        while changed:
            changed = False
            for shift in shifts:
                neighbour = np.roll(owner, shift, axis=(0, 1))
                py, px = np.nonzero((owner < 0) & (neighbour >= 0))
                k = neighbour[py, px]
                dy = (py - row[k] + cells // 2) % cells - cells // 2
                dx = (px - col[k] + cells // 2) % cells - cells // 2
                reached = arrival(k, dy, dx) <= t
                if reached.any():
                    owner[py[reached], px[reached]] = k[reached]
                    changed = True
    # Union of every freely grown grain, phantoms included, for the same births.
    half = int(reach) + 2
    oy, ox = np.mgrid[-half:half + 1, -half:half + 1]
    union = np.zeros((cells, cells), bool)
    for k in range(n):
        hit = arrival(k, oy, ox) <= t90
        union[(row[k] + oy[hit]) % cells, (col[k] + ox[hit]) % cells] = True
    return np.mean(owner >= 0), union.mean()


blocked_iso, union_iso = blocked_growth(1.0)
blocked_aniso, union_aniso = blocked_growth(aspect_ratio)
assert abs(blocked_iso - union_iso) < 0.01
assert abs(union_iso - 0.9) < 0.04
assert union_aniso - blocked_aniso > union_iso - blocked_iso + 0.002


# Finite thickness: spheres cut by the film faces, births uniform in depth.
def film_fraction(h, t):
    age = (np.arange(600) + 0.5) * t / 600
    depth = (np.arange(40) + 0.5) * h / 40
    gap2 = (depth[:, None] - depth)**2
    section = np.maximum((G * age)**2 - gap2[:, :, None], 0)
    extended = I * np.pi * section.mean(axis=1).sum(axis=1) * t / 600
    return np.mean(1 - np.exp(-extended))


assert abs(film_fraction(0.001, t90) - 0.9) < 1e-4
film90 = film_fraction(thickness, t90)

# Nucleation transient: rate I*(1-exp(-t/transient)); moments give both areas.
grid = np.linspace(0, 3 * tc, 20001)


def extended_on_grid(rate):
    moment = [integrate.cumulative_trapezoid(rate * grid**p, grid, initial=0)
              for p in range(3)]
    return np.pi * G**2 * (grid**2 * moment[0] - 2 * grid * moment[1] + moment[2])


steady = extended_on_grid(I * np.ones_like(grid))
assert np.max(np.abs(steady - (grid / tc)**3)) < 1e-5
rate = I * (1 - np.exp(-grid / transient))
extended_transient = extended_on_grid(rate)
real_transient = extended_on_grid(rate * np.exp(-extended_transient))
transient_at_t90 = 1 - np.exp(-np.interp(t90, grid, extended_transient))
t90_transient = np.interp(np.log(10), extended_transient, grid)
naive_transient = 1 - np.exp(-np.interp(t90_transient, grid, real_transient))
assert naive_transient < 0.9

# Naive anneal time for 99 %, and the furnace offset that gives the same delay.
u99_naive = optimize.brentq(lambda u: extended_real(u) - np.log(100), 1, 3)
delay_ratio = u99_naive / u_levels[2]
boltzmann = constants.k / constants.e
energy_time = (energy_nucleation + 2 * energy_growth) / 3
colder = 1 / (1 / temperature + boltzmann * np.log(delay_ratio) / energy_time)
inverse_shift = (1 / colder - 1 / temperature) / boltzmann
tc_colder = characteristic_time(I * np.exp(-energy_nucleation * inverse_shift),
                                G * np.exp(-energy_growth * inverse_shift))
assert abs(tc_colder / tc - delay_ratio) < 1e-9

largest = optimize.minimize_scalar(
    lambda u: np.exp(-u**3) - np.exp(-extended_real(u)), bounds=(0.3, 2.5),
    method="bounded", options={"xatol": 1e-8})

print(f"nucleation rate I = {I:.2f} per um^2 per h")
print(f"growth speed G = {G:.2f} um/h")
print(f"film thickness = {thickness:.2f} um")
print(f"characteristic time tc = {tc:.3f} h")
for level, u in zip(levels, u_levels):
    ea, eb = extended_real(u), extended_feedback(u)
    print(f"true X = {level:.2f}: time = {u * tc:.3f} h, Xe = {u**3:.4f}")
    print(f"  real-only Ea = {ea:.4f}, naive fraction = {1 - np.exp(-ea):.4f}")
    print(f"  feedback Eb = {eb:.4f}, naive fraction = {1 - np.exp(-eb):.4f}")
    print(f"  naive/true amorphous residue = {np.exp(u**3 - ea):.3f}")
    print(f"  apparent exponent from Ea = {log_slope(u):.3f}")
print(f"largest X - naive = {-largest.fun:.4f} at t = {largest.x * tc:.3f} h")
print(f"  true X there = {1 - np.exp(-largest.x**3):.4f}")
print(f"early gap over u^6/20 at u = 0.2: {early_ratio:.4f}")
print(f"all births up to t90 = {I * t90:.4f} per um^2")
print(f"real births up to t90 = {density90:.4f} per um^2")
print(f"simulated real births = {density_mc:.4f} per um^2")
print(f"phantom share of births at t90 = {1 - density90 / (I * t90):.3f}")
print(f"phantom share of Xe at t90 = {1 - extended_real(u90) / u90**3:.3f}")
print(f"final grain density = {final_density:.4f} per um^2")
print(f"mean final grain area = {1 / final_density:.3f} um^2")
print(f"simulated coverage at t50 = {simulated[0][0]:.4f}")
print(f"simulated coverage at t90 = {covered90:.4f}")
print(f"simulated Xe, Ea at t90 = {mean_all90:.3f}, {mean_real90:.3f}")
print(f"naive fraction from simulated Ea = {naive_simulated:.4f}")
print(f"variance/mean, all discs = {fano_all:.3f}")
print(f"variance/mean, real discs = {fano_real:.3f}")
print(f"site-saturated coverage (theory 0.9) = {saturated_fraction:.4f}")
print(f"lattice isotropic: blocked {blocked_iso:.4f}, union {union_iso:.4f}")
print(f"lattice aspect {aspect_ratio:.0f}: blocked {blocked_aniso:.4f}, "
      f"union {union_aniso:.4f}")
print(f"X at t90 with finite thickness = {film90:.5f}")
print(f"X at t90 with {transient:.0f} h transient = {transient_at_t90:.4f}")
print(f"time to X = 0.9 with transient = {t90_transient:.3f} h")
print(f"  naive fraction at that time = {naive_transient:.4f}")
print(f"naive time to 99 % = {u99_naive * tc:.3f} h (true {t99:.3f} h)")
print(f"rough energies: nucleation {energy_nucleation:.1f}, "
      f"growth {energy_growth:.1f} eV")
print(f"effective energy of tc = {energy_time:.3f} eV")
print(f"same delay from furnace colder by {temperature - colder:.2f} K "
      f"at {temperature:.0f} K")
print("all tests passed")
```

It prints:

```
nucleation rate I = 0.07 per um^2 per h
growth speed G = 0.18 um/h
film thickness = 0.10 um
characteristic time tc = 7.495 h
true X = 0.50: time = 6.633 h, Xe = 0.6931
  real-only Ea = 0.6709, naive fraction = 0.4888
  feedback Eb = 0.6711, naive fraction = 0.4889
  naive/true amorphous residue = 1.022
  apparent exponent from Ea = 2.908
true X = 0.90: time = 9.897 h, Xe = 2.3026
  real-only Ea = 2.0936, naive fraction = 0.8768
  feedback Eb = 2.0967, naive fraction = 0.8771
  naive/true amorphous residue = 1.232
  apparent exponent from Ea = 2.762
true X = 0.99: time = 12.470 h, Xe = 4.6052
  real-only Ea = 3.9094, naive fraction = 0.9799
  feedback Eb = 3.9225, naive fraction = 0.9802
  naive/true amorphous residue = 2.005
  apparent exponent from Ea = 2.641
largest X - naive = 0.0238 at t = 9.385 h
  true X there = 0.8596
early gap over u^6/20 at u = 0.2: 0.9990
all births up to t90 = 0.6928 per um^2
real births up to t90 = 0.4603 per um^2
simulated real births = 0.4611 per um^2
phantom share of births at t90 = 0.336
phantom share of Xe at t90 = 0.091
final grain density = 0.4685 per um^2
mean final grain area = 2.134 um^2
simulated coverage at t50 = 0.5002
simulated coverage at t90 = 0.9022
simulated Xe, Ea at t90 = 2.307, 2.092
naive fraction from simulated Ea = 0.8766
variance/mean, all discs = 0.994
variance/mean, real discs = 0.839
site-saturated coverage (theory 0.9) = 0.8964
lattice isotropic: blocked 0.8999, union 0.8999
lattice aspect 3: blocked 0.8851, union 0.9002
X at t90 with finite thickness = 0.89964
X at t90 with 2 h transient = 0.7427
time to X = 0.9 with transient = 11.549 h
  naive fraction at that time = 0.8734
naive time to 99 % = 13.273 h (true 12.470 h)
rough energies: nucleation 5.0, growth 3.0 eV
effective energy of tc = 3.667 eV
same delay from furnace colder by 1.12 K at 873 K
all tests passed
```
